\section*{The steady plasma in a rectifier base}

The base of a power rectifier extends from $x=-d$, where it meets a p$^+$ emitter, to $x=+d$, where it meets an n$^+$ emitter. A forward current of density $J>0$ flows in the $+x$ direction and fills the base with electrons and holes of densities $n(x)$ and $p(x)$. The aim is to find $p(x)$ in the steady state. Wherever a paragraph is headed \textbf{Predict}, write down your answer before reading on.

\subsection*{Premises and conventions}

The elementary charge $q$ is positive, a prime means $d/dx$, and electric current counts as positive along $+x$. The derivation uses five premises.
\begin{enumerate}
\item The problem is one-dimensional and steady.
\item The base is neutral and in high injection, so that $n(x)=p(x)$. The base doping is dropped.
\item Carriers move by drift and diffusion with constant mobilities $\mu_n$ and $\mu_p$. They are non-degenerate and obey the Einstein relations $D_n=V_T\mu_n$ and $D_p=V_T\mu_p$, with $V_T=k_BT/q$.
\item The net recombination rate per volume is $p/\tau_{HL}$, with a constant high-level lifetime $\tau_{HL}$.
\item The emitters are ideal: no electron current enters the p$^+$ region and no hole current enters the n$^+$ region.
\end{enumerate}

With $n=p$, the two current densities are
\begin{equation}
J_n=q\mu_n pE+qV_T\mu_n p',\qquad
J_p=q\mu_p pE-qV_T\mu_p p',
\label{eq:currents}
\end{equation}
where $E$ is the electric field. Electrons that diffuse toward $-x$ carry current toward $+x$, which gives the diffusion term in $J_n$ its plus sign. Holes carry current along their own motion, which gives the minus sign in $J_p$.

\subsection*{Step 1: eliminate the field}

\textbf{Predict.} Suppose that $J=0$ but that the density rises with $x$. If electrons are more mobile than holes, is there a field, and which way does it point?

In a steady state the total current density $J=J_n+J_p$ is the same at every $x$. Adding the two parts of \eqref{eq:currents} gives
\begin{equation}
J=q(\mu_n+\mu_p)pE+qV_T(\mu_n-\mu_p)p'.
\end{equation}
Define the mobility contrast
\begin{equation}
B=\frac{\mu_n-\mu_p}{\mu_n+\mu_p}.
\end{equation}
Both mobilities are positive, so $-1<B<1$. Solving for the field gives
\begin{equation}
E=\frac{J}{q(\mu_n+\mu_p)p}-V_TB\,\frac{p'}{p}.
\label{eq:field}
\end{equation}

For $J=0$, $p'>0$ and $B>0$ the field is negative. It pushes electrons toward $+x$, against their diffusion, and holes toward $-x$, along theirs. The field thus equalises the two particle flows, as zero total current requires.

\subsection*{Step 2: write the currents without the field}

\textbf{Predict.} After the field is inserted, each current will contain a share of $J$ and a term in $p'$. How must the two terms in $p'$ be related?

The definition of $B$ implies
\begin{equation}
\frac{\mu_n}{\mu_n+\mu_p}=\frac{1+B}{2},\qquad
\frac{\mu_p}{\mu_n+\mu_p}=\frac{1-B}{2}.
\label{eq:shares}
\end{equation}
Inserting \eqref{eq:field} into the electron current gives
\begin{equation}
J_n=\frac{1+B}{2}J+qV_T\mu_n(1-B)p'.
\end{equation}
By \eqref{eq:shares}, the factor $V_T\mu_n(1-B)$ equals
\begin{equation}
D_a=\frac{2V_T\mu_n\mu_p}{\mu_n+\mu_p}=\frac{2D_nD_p}{D_n+D_p},
\label{eq:Da}
\end{equation}
which is the ambipolar diffusion coefficient. The hole current follows from $J_p=J-J_n$:
\begin{equation}
J_n=\frac{1+B}{2}J+qD_ap',\qquad
J_p=\frac{1-B}{2}J-qD_ap'.
\label{eq:split}
\end{equation}
The terms in $p'$ are opposite, because their sum must leave the total current equal to $J$.

\subsection*{Step 3: balance recombination}

\textbf{Predict.} Electrons enter from the n$^+$ side, at the right. Does $J_n$ grow or shrink with increasing $x$?

In a steady state, the electrons that recombine in a slice are replaced by a net inflow. The electron particle flux is $-J_n/q$, so its inflow per volume is $J_n'/q$. Setting this equal to the recombination rate gives
\begin{equation}
J_n'=\frac{qp}{\tau_{HL}}.
\label{eq:cont}
\end{equation}
Thus $J_n$ grows with $x$ wherever $p>0$. Since $J$ is constant, $J_p'=-J_n'$, and the hole balance is satisfied as well.

The first term of $J_n$ in \eqref{eq:split} is constant and disappears on differentiation. What remains is
\begin{equation}
p''=\frac{p}{L_a^2},\qquad L_a=\sqrt{D_a\tau_{HL}}.
\label{eq:ode}
\end{equation}
The current density is absent from this equation. It enters through the boundary conditions.

\subsection*{Step 4: turn ideal emitters into slopes}

\textbf{Predict.} At which end is the profile steeper if electrons are the more mobile carriers?

At the p$^+$ end, $J_n(-d)=0$. At the n$^+$ end, $J_p(d)=0$. Equation \eqref{eq:split} then gives
\begin{equation}
p'(-d)=-\frac{(1+B)J}{2qD_a},\qquad
p'(d)=\frac{(1-B)J}{2qD_a}.
\label{eq:bc}
\end{equation}
The density falls as one enters the base from either emitter. For $B>0$ the slope has the larger magnitude at the p$^+$ end. There the electron drift share of $J$, which is the larger share, has to be cancelled by diffusion.

\subsection*{Step 5: solve}

The general solution of \eqref{eq:ode} is a sum of an even and an odd function,
\begin{equation}
p(x)=A\cosh\frac{x}{L_a}+C\sinh\frac{x}{L_a},
\end{equation}
with the slope
\begin{equation}
p'(x)=\frac{1}{L_a}\left(A\sinh\frac{x}{L_a}+C\cosh\frac{x}{L_a}\right).
\end{equation}

\textbf{Predict.} Which combination of the two end slopes isolates $A$, and which isolates $C$?

The difference of the end slopes removes $C$, since $\cosh$ is even. Their sum removes $A$, since $\sinh$ is odd. With \eqref{eq:bc},
\begin{align}
p'(d)-p'(-d)&=\frac{2A}{L_a}\sinh\frac{d}{L_a}=\frac{J}{qD_a},\\
p'(d)+p'(-d)&=\frac{2C}{L_a}\cosh\frac{d}{L_a}=-\frac{BJ}{qD_a}.
\end{align}
Because $L_a/D_a=\tau_{HL}/L_a$, the constants are
\begin{equation}
A=\frac{\tau_{HL}J}{2qL_a\sinh(d/L_a)},\qquad
C=-\frac{B\,\tau_{HL}J}{2qL_a\cosh(d/L_a)}.
\label{eq:AC}
\end{equation}
The profile is therefore
\begin{equation}
\boxed{\;p(x)=\frac{\tau_{HL}J}{2qL_a}\left[\frac{\cosh(x/L_a)}{\sinh(d/L_a)}-B\,\frac{\sinh(x/L_a)}{\cosh(d/L_a)}\right]\;}
\label{eq:hall}
\end{equation}
This is the Hall solution. The two boundary conditions fix both constants, so it is the unique solution under the stated premises.

A density must be positive. Here $|C|<A$, because $|B|<1$ and $\sinh(d/L_a)<\cosh(d/L_a)$. Since also $|\sinh(x/L_a)|<\cosh(x/L_a)$, the even term outweighs the odd one and $p(x)>0$ throughout the base. The division by $p$ in \eqref{eq:field} was therefore allowed.

\subsection*{Step 6: find the mean density}

\textbf{Predict.} If both mobilities are doubled at fixed $J$ and $\tau_{HL}$, what happens to the mean density?

The odd term of \eqref{eq:hall} integrates to zero over the base. The even term gives
\begin{equation}
\bar p=\frac{1}{2d}\int_{-d}^{d}p\,dx
=\frac{1}{2d}\,\frac{\tau_{HL}J}{2qL_a}\,\frac{2L_a\sinh(d/L_a)}{\sinh(d/L_a)}
=\frac{J\tau_{HL}}{2qd}.
\label{eq:mean}
\end{equation}
The mobilities have cancelled, so the mean density does not change.

The balance equation gives the same result without the profile. The electron current rises from $0$ at $x=-d$ to $J$ at $x=d$. Integrating \eqref{eq:cont} over the base gives $J=2qd\,\bar p/\tau_{HL}$, which is \eqref{eq:mean} again. All of the current supplies recombination in the base.

\subsection*{Step 7: locate the asymmetry}

\textbf{Predict.} For $B>0$, does the minimum of the plasma density lie nearer to the p$^+$ or to the n$^+$ emitter?

Setting $p'(x_m)=0$ in \eqref{eq:hall} gives
\begin{equation}
\tanh\frac{x_m}{L_a}=B\tanh\frac{d}{L_a}.
\label{eq:xm}
\end{equation}
Since $|B|<1$, the point $x_m$ lies inside the base. Since $p''=p/L_a^2>0$, it is a minimum. For $B>0$ it lies at $x_m>0$, on the n$^+$ side.

From \eqref{eq:AC} and \eqref{eq:xm}, $C=-A\tanh(x_m/L_a)$. The density at the minimum is then $A/\cosh(x_m/L_a)$, or
\begin{equation}
p_m=\sqrt{A^2-C^2}
=\frac{\tau_{HL}J}{2qL_a}\sqrt{\frac{1}{\sinh^2(d/L_a)}-\frac{B^2}{\cosh^2(d/L_a)}}.
\label{eq:pm}
\end{equation}

The ratio of the end densities follows from \eqref{eq:hall} at $x=\mp d$, after multiplying numerator and denominator by $\tanh(d/L_a)$:
\begin{equation}
\frac{p(-d)}{p(d)}=\frac{1+B\tanh^2(d/L_a)}{1-B\tanh^2(d/L_a)}.
\label{eq:ratio}
\end{equation}
For $d/L_a\to0$ the ratio tends to $1$. For $d/L_a\to\infty$ it tends to $(1+B)/(1-B)=\mu_n/\mu_p$. The mobility contrast thus shows fully in a long base and fades in a short one.

\subsection*{Numerical illustration: a germanium rectifier}

Take a base of full width $2d=$ 150 $\mu$m, a lifetime $\tau_{HL}=$ 20 $\mu$s, a temperature of 300 K and a current density of 20 A/cm$^2$. The mobilities are assumed parameters of the model: $\mu_n=$ 2400 and $\mu_p=$ 1200 cm$^2$/(V\,s). The densities and lengths below belong to this model.

\textbf{Predict.} The half-width is $d=$ 75.0 $\mu$m. Will the profile sag deeply or stay nearly flat? Compute $L_a$ first.

The contrast is $B=$ 0.333. Equation \eqref{eq:Da} gives $D_a=$ 41.4 cm$^2$/s, and \eqref{eq:ode} gives $L_a=$ 288 $\mu$m. Hence $d/L_a=$ 0.261, and the base is short compared with the diffusion length.

The mean density from \eqref{eq:mean} is 1.664 × 10¹⁷ cm$^{-3}$. The profile \eqref{eq:hall} gives
\begin{itemize}
\item at the p$^+$ end, $p(-d)=$ 1.739 × 10¹⁷ cm$^{-3}$;
\item at the minimum, $x_m=$ 24.5 $\mu$m and $p_m=$ 1.640 × 10¹⁷ cm$^{-3}$;
\item at the n$^+$ end, $p(d)=$ 1.665 × 10¹⁷ cm$^{-3}$.
\end{itemize}
The profile is nearly flat: the density at the p$^+$ end exceeds that at the n$^+$ end by 4.4 percent, although the mobilities differ by a factor of 2.0.

The premise $n=p$ can now be tested for consistency. Let the base have an assumed donor density $N_D=$ 1 × 10¹⁴ cm$^{-3}$, fully ionised. With permittivity $\varepsilon$, Gauss's law reads $\varepsilon E'=q(p-n+N_D)$, so that
\begin{equation}
|n-p|\le N_D+\frac{\varepsilon}{q}|E'|.
\end{equation}
Differentiating \eqref{eq:field} and using \eqref{eq:ode} gives
\begin{equation}
E'=-\frac{Jp'}{q(\mu_n+\mu_p)p^2}-V_TB\left(\frac{1}{L_a^2}-\frac{p'^2}{p^2}\right).
\end{equation}
Since $p''>0$, the slope $p'$ increases through the base, and for $B>0$ its magnitude is at most $s=(1+B)J/(2qD_a)$, the value at the p$^+$ end. The density is at least $p_m$. Therefore
\begin{equation}
|E'|\le\frac{Js}{q(\mu_n+\mu_p)p_m^2}+V_TB\left(\frac{1}{L_a^2}+\frac{s^2}{p_m^2}\right).
\end{equation}
With the static dielectric constant 16.2 of germanium (300 K, compiled by the Ioffe Institute), the field term contributes at most 1.3 × 10⁸ cm$^{-3}$. Together with the donors, it stays below one thousandth of $p_m$, so the computed profile is consistent with the neutral, high-injection premise from which it was derived.